# Setting the thermoreflectance lock-in phase from the jump at zero delay: verification in Python

```python
"""
Result under test: in time-domain thermoreflectance the lock-in signal
    Z(t) = sum_q h(q T + t) exp(-i w0 q T),   q T + t > 0,
jumps at zero pump-probe delay t by the real number h(0+).  The phase of the
measured jump is therefore the instrument phase plus the phase of the pump
modulation (here the square-wave factor), and rotating back by this sum makes
the out-of-phase part continuous.
Symbols: h = film temperature after one pulse, T = pulse period,
w0 = angular modulation frequency, Z = V_in + i V_out, ratio = -V_in/V_out.
"pump stage": pump advanced after its modulator; "probe stage": probe delayed.
Example: aluminium film on GaN with rough typical properties. SI inside.
"""
import numpy as np
from scipy.constants import nano, pico, micro, mega, milli
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------------- inputs (rough typical values) ----------------
period = 1 / (80 * mega)
w0 = 2 * np.pi * 10 * mega
pulses_per_cycle = 8
film_d, film_C, film_k = 80 * nano, 2.43e6, 180.0
sub_k, sub_C = 200.0, 2.6e6
G = 1.0e8
fluence = 0.2                      # absorbed, J/m^2
spot = 10 * micro                  # 1/e^2 radius of pump and of probe
optical_depth = 8 * nano
room_T = 300.0
film_c = film_C * film_d           # heat capacity per area
hidden_phase = np.deg2rad(40.0)


# ---------------- frequency-domain formula ----------------
def response(w, k):
    substrate = np.sqrt(k * sub_C) * np.sqrt(1j * w)
    return 1 / (1j * w * film_c + 1 / (1 / G + 1 / substrate))


orders = np.arange(-20000, 20001)
w_all = w0 + 2 * np.pi * orders / period


def formula_signal(t, k=sub_k):
    """Pump-stage signal in K; the slowly converging part is summed exactly."""
    rate = G / film_c
    z = np.exp(-(rate + 1j * w0) * period)
    exact = np.exp(-rate * t) / (film_c * (1 - z)) * (1 if t >= 0 else z)
    rest = response(w_all, k) - 1 / (film_c * (1j * w_all + rate))
    return fluence * (exact + np.sum(rest * np.exp(1j * w_all * t)) / period)


def ratio(z):
    return -z.real / z.imag


# ---------------- direct simulation of heat flow ----------------
def simulate(delays, film_cells):
    """Temperatures seen by successive probe pulses, from finite volumes."""
    growth, first, depth = 1.03, 2 * nano, 30 * micro
    count = int(np.ceil(np.log(1 + depth * (growth - 1) / first)
                        / np.log(growth)))
    dz_sub = first * growth ** np.arange(count)
    dz_film = np.full(film_cells, film_d / film_cells)
    heat_cap = np.concatenate([dz_film * film_C, dz_sub * sub_C])
    half_film = dz_film / (2 * film_k)
    if film_cells == 1:
        half_film = np.zeros(1)    # film of uniform temperature
    half = np.concatenate([half_film, dz_sub / (2 * sub_k)])
    resist = half[:-1] + half[1:]
    resist[film_cells - 1] += 1 / G
    link = 1 / resist
    diag = np.zeros(len(heat_cap))
    diag[:-1] += link
    diag[1:] += link
    diag[-1] += 1 / half[-1]       # deep heat sink
    matrix = np.diag(diag) - np.diag(link, 1) - np.diag(link, -1)
    root = np.sqrt(heat_cap)
    decay, modes = np.linalg.eigh(matrix / np.outer(root, root))
    z_mid = (np.arange(film_cells) + 0.5) * film_d / film_cells
    profile = np.exp(-z_mid / optical_depth)
    profile /= profile.sum()
    shape = np.zeros(len(heat_cap))
    shape[:film_cells] = profile
    source = modes.T @ (shape / root) * fluence
    readout = (shape / root) @ modes
    step = np.exp(-decay * period)
    state = np.zeros(len(heat_cap))
    total, kept = 8000, 80
    history = []
    for n in range(total):
        state = state * step
        if n % pulses_per_cycle < pulses_per_cycle // 2:
            state = state + source
        if n >= total - kept - 1:
            history.append(state)
    history = np.array(history)
    columns = []
    for t in delays:
        if t >= 0:
            columns.append(history[1:] @ (readout * np.exp(-decay * t)))
        else:
            columns.append(history[:-1]
                           @ (readout * np.exp(-decay * (period + t))))
    return np.arange(total - kept, total), np.array(columns).T


def lock_in(numbers, signal, delays, probe_stage=False):
    """Demodulate at the time when each probe pulse reaches the detector."""
    arrival = numbers[:, None] * period + np.zeros(len(delays))
    if probe_stage:
        arrival = arrival + delays
    reference = np.exp(-1j * w0 * arrival + 1j * hidden_phase)
    return np.mean(signal * reference, axis=0)


ps, ns = pico, nano
delays = np.array([-2 * ps, -1 * ps, 1 * ps, 2 * ps,
                   100 * ps, 1 * ns, 3 * ns, -1 * ns])
cycle = np.arange(pulses_per_cycle)
amplitude = np.mean((cycle < pulses_per_cycle // 2)
                    * np.exp(-1j * w0 * cycle * period))
true_phase = np.angle(amplitude * np.exp(1j * hidden_phase))


def phase_gap(a, b):
    return np.angle(np.exp(1j * (a - b)))


numbers, temps = simulate(delays, 1)
raw = lock_in(numbers, temps, delays)
found_phase = np.angle(raw[2] - raw[1])
assert abs(phase_gap(found_phase, true_phase)) < 1e-4
corrected = raw * np.exp(-1j * found_phase) / abs(amplitude)
predicted = np.array([formula_signal(t) for t in delays])
model_gap = np.max(np.abs(corrected / predicted - 1))
assert model_gap < 5e-3            # finite cells of the simulation
for i in (4, 5, 6):
    assert abs(ratio(corrected[i]) / ratio(predicted[i]) - 1) < 1e-2

# Jump height against the energy balance of the film
jump = (corrected[2] - corrected[1]).real
assert abs(jump / (fluence / film_c) - 1) < 5e-3

# A film with internal gradients must give the same phase
numbers_r, temps_r = simulate(delays, 40)
raw_r = lock_in(numbers_r, temps_r, delays)
phase_resolved = np.angle(raw_r[2] - raw_r[1])
assert abs(phase_gap(phase_resolved, true_phase)) < 1e-4
gradient_effect = (ratio(raw_r[4] * np.exp(-1j * phase_resolved))
                   / ratio(corrected[4]) - 1)

# Slope of the out-of-phase part on the two sides of zero delay
unrotate = np.exp(-1j * true_phase) / abs(amplitude)
raw_probe = lock_in(numbers, temps, delays, probe_stage=True)


def slope_change(values):
    v = (values * unrotate).imag
    return ((v[3] - v[2]) - (v[1] - v[0])) / ps


kink_pump, kink_probe = slope_change(raw), slope_change(raw_probe)
assert abs(kink_pump) < 0.01 * w0 * jump
assert abs(kink_probe / (-w0 * jump) - 1) < 0.02

# ---------------- consequences of a wrong phase ----------------
t_fit = 100 * ps
z_fit = formula_signal(t_fit)
r_fit = ratio(z_fit)


def apparent_k(phase_error):
    target = ratio(z_fit * np.exp(-1j * phase_error))
    return brentq(lambda k: ratio(formula_signal(t_fit, k)) - target,
                  40.0, 1500.0, xtol=1e-7)


h_k = 0.01
sensitivity = (np.log(ratio(formula_signal(t_fit, sub_k * (1 + h_k)))
                      / ratio(formula_signal(t_fit, sub_k * (1 - h_k))))
               / np.log((1 + h_k) / (1 - h_k)))
small = 0.2 * milli
linear_change = -(r_fit + 1 / r_fit) * small / sensitivity
refit_change = apparent_k(small) / sub_k - 1
assert abs(refit_change / linear_change - 1) < 0.03
k_plus, k_minus = apparent_k(10 * milli), apparent_k(-10 * milli)

# ---------------- noise in the readings ----------------
readings, trials = 20, 4000
noise = 0.01 * jump
window = np.linspace(1 * ps, 20 * ps, readings)
after = np.array([formula_signal(t) for t in window])
before = np.array([formula_signal(-t) for t in window])
rng = np.random.default_rng(5)


def noisy_mean(values):
    shape = (trials, readings)
    noise_part = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    return np.mean(values + noise * noise_part, axis=1)


phase_spread = np.std(np.angle(noisy_mean(after) - noisy_mean(before)))
spread_law = noise * np.sqrt(2 / readings) / abs(after.mean() - before.mean())
assert abs(phase_spread / spread_law - 1) < 0.06   # sampling error 1.1 %

# ---------------- size of neglected effects ----------------
t_w = 30 * ps
z_a, z_b = formula_signal(t_w), formula_signal(-t_w)
window_pump = np.angle(z_a - z_b)
window_probe = np.angle(z_a * np.exp(-1j * w0 * t_w)
                        - z_b * np.exp(1j * w0 * t_w))
assert abs(window_pump) < abs(window_probe)

curvature = 1e-3                   # relative readout nonlinearity per K


def nonlinear_phase(scale):
    theta = scale * temps
    z = lock_in(numbers, theta + curvature * theta ** 2, delays)
    return phase_gap(np.angle(z[2] - z[1]), found_phase)


nonlin_1, nonlin_2 = nonlinear_phase(1.0), nonlinear_phase(2.0)
assert abs(nonlin_2 / nonlin_1 - 2) < 0.1

width2 = 2 * spot ** 2             # pump radius^2 + probe radius^2
nodes, weights = np.polynomial.laguerre.laggauss(40)
kappa2 = 8 * nodes / width2
w_low = w0 + 2 * np.pi * np.arange(-400, 401) / period
sub_y = sub_k * np.sqrt(kappa2[:, None] + 1j * w_low * sub_C / sub_k)
radial = weights @ (1 / (1j * w_low * film_c + film_k * film_d
                         * kappa2[:, None] + 1 / (1 / G + 1 / sub_y)))
extra = np.sum((radial - response(w_low, sub_k))
               * np.exp(1j * w_low * t_fit)) * fluence / period
radial_effect = ratio(z_fit + extra) / r_fit - 1

mean_power = fluence * np.pi * spot ** 2 / period / 2


def steady_integrand(x):
    kap = x / np.sqrt(width2)
    film_flow = film_k * film_d * kap ** 2
    into_sub = sub_k * kap / (1 + sub_k * kap / G)
    return x * np.exp(-x ** 2 / 8) / (film_flow + into_sub)


steady = mean_power / (2 * np.pi * width2) * quad(
    steady_integrand, 1e-9, 40, limit=200)[0]
leak = 0.005 * jump
leak_effect = ratio(z_fit + 1j * leak) / r_fit - 1
penetration = np.sqrt(2 * sub_k / (sub_C * w0))
sound = 5000.0
free_path = 3 * sub_k / (sub_C * sound)
pulse_width = 0.3 * ps


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("pulse rate", 1 / period / mega, "MHz")
show("modulation frequency", w0 / (2 * np.pi) / mega, "MHz")
show("aluminium thickness", film_d / nano, "nm")
show("aluminium heat capacity", film_C / 1e6, "J/(cm3 K)")
show("aluminium conductivity", film_k, "W/(m K)")
show("GaN conductivity", sub_k, "W/(m K)")
show("GaN heat capacity", sub_C / 1e6, "J/(cm3 K)")
show("interface conductance", G / 1e6, "MW/(m2 K)")
show("absorbed fluence", fluence * 0.1, "mJ/cm2")
show("spot radius", spot / micro, "um")
show("hidden instrument phase", np.rad2deg(hidden_phase), "deg")
show("square-wave factor, size", abs(amplitude), "")
show("square-wave factor, phase", np.rad2deg(np.angle(amplitude)), "deg")
for i, name in ((1, "-1 ps"), (2, "+1 ps")):
    print(f"raw reading at {name}: in {raw[i].real:.5f} K, "
          f"out {raw[i].imag:.5f} K")
show("phase found from jump", np.rad2deg(found_phase), "deg", 6)
show("phase expected", np.rad2deg(true_phase), "deg", 6)
show("phase error", phase_gap(found_phase, true_phase) / milli, "mrad", 2)
show("same, film resolved in depth",
     phase_gap(phase_resolved, true_phase) / milli, "mrad", 2)
for i, name in ((1, "-1 ps"), (2, "+1 ps")):
    print(f"corrected at {name}: in {corrected[i].real:.5f} K, "
          f"out {corrected[i].imag:.5f} K")
show("jump, simulated", jump, "K")
show("jump, fluence/heat capacity", fluence / film_c, "K")
for i, name in ((4, "0.1 ns"), (5, "1 ns"), (6, "3 ns")):
    print(f"ratio at {name}: simulated {ratio(corrected[i]):.3f}, "
          f"formula {ratio(predicted[i]):.3f}")
show("largest simulation-formula gap", 100 * model_gap, "%", 2)
show("slope change of V_out, pump stage", kink_pump * ns, "K/ns", 3)
show("slope change of V_out, probe stage", kink_probe * ns, "K/ns")
show("predicted for probe stage", -w0 * jump * ns, "K/ns")
show("probe-stage phase at 3 ns", w0 * 3 * ns / milli, "mrad")
show("ratio at 3 ns if not undone", ratio(raw_probe[6] * unrotate), "")
show("phase error if V_out zeroed at 0.1 ns",
     np.angle(z_fit) / milli, "mrad")
show("sensitivity of ratio to k at 0.1 ns", sensitivity, "", 3)
show("ratio change per mrad", -(r_fit + 1 / r_fit) * 0.1, "%", 3)
show("fitted k with +10 mrad error", k_plus, "W/(m K)")
show("fitted k with -10 mrad error", k_minus, "W/(m K)")
print(f"noise: {100 * noise / jump:.1f} % of jump, "
      f"{readings} readings on each side")
show("phase spread, random trials", phase_spread / milli, "mrad", 3)
show("phase spread, law", spread_law / milli, "mrad", 3)
show("window error at +-30 ps, pump stage", window_pump / milli, "mrad", 2)
show("window error at +-30 ps, probe stage", window_probe / milli, "mrad", 3)
print(f"readout nonlinearity {curvature:.0e} per K: "
      f"phase error {nonlin_1 / milli:.2g} mrad")
show("radial flow, ratio change at 0.1 ns", 100 * radial_effect, "%", 2)
show("film gradients, ratio change at 0.1 ns", 100 * gradient_effect, "%", 2)
show("steady heating", steady, "K", 2)
show("steady heating over 300 K", 100 * steady / room_T, "%", 2)
print(f"phase in a {pulse_width / ps:.1f} ps pulse: "
      f"{w0 * pulse_width / milli:.2g} mrad")
print(f"out-of-phase leak of {100 * leak / jump:.1f} % of jump: "
      f"ratio change {100 * leak_effect:.2g} %")
show("thermal penetration depth", penetration / nano, "nm")
print(f"phonon mean free path, single-path estimate at "
      f"{sound / 1000:.0f} km/s: {free_path / nano:.2g} nm")
print("no test failed")
```

It prints:

```
pulse rate: 80 MHz
modulation frequency: 10 MHz
aluminium thickness: 80 nm
aluminium heat capacity: 2.43 J/(cm3 K)
aluminium conductivity: 180 W/(m K)
GaN conductivity: 200 W/(m K)
GaN heat capacity: 2.6 J/(cm3 K)
interface conductance: 100 MW/(m2 K)
absorbed fluence: 0.02 mJ/cm2
spot radius: 10 um
hidden instrument phase: 40 deg
square-wave factor, size: 0.3266
square-wave factor, phase: -67.5 deg
raw reading at -1 ps: in -0.00868 K, out -0.02014 K
raw reading at +1 ps: in 0.28925 K, out -0.17523 K
phase found from jump: -27.4996 deg
phase expected: -27.5 deg
phase error: 0.0072 mrad
same, film resolved in depth: 0.0022 mrad
corrected at -1 ps: in 0.00491 K, out -0.06697 K
corrected at +1 ps: in 1.03318 K, out -0.06697 K
jump, simulated: 1.028 K
jump, fluence/heat capacity: 1.029 K
ratio at 0.1 ns: simulated 14.766, formula 14.768
ratio at 1 ns: simulated 10.257, formula 10.258
ratio at 3 ns: simulated 5.156, formula 5.156
largest simulation-formula gap: 0.0054 %
slope change of V_out, pump stage: -2.04e-06 K/ns
slope change of V_out, probe stage: -0.06454 K/ns
predicted for probe stage: -0.06461 K/ns
probe-stage phase at 3 ns: 188.5 mrad
ratio at 3 ns if not undone: 2.503
phase error if V_out zeroed at 0.1 ns: -67.61 mrad
sensitivity of ratio to k at 0.1 ns: 0.479
ratio change per mrad: -1.48 %
fitted k with +10 mrad error: 149.8 W/(m K)
fitted k with -10 mrad error: 279.4 W/(m K)
noise: 1.0 % of jump, 20 readings on each side
phase spread, random trials: 3.2 mrad
phase spread, law: 3.18 mrad
window error at +-30 ps, pump stage: 0.22 mrad
window error at +-30 ps, probe stage: -1.68 mrad
readout nonlinearity 1e-03 per K: phase error -0.067 mrad
radial flow, ratio change at 0.1 ns: 3.3 %
film gradients, ratio change at 0.1 ns: 0.81 %
steady heating: 0.43 K
steady heating over 300 K: 0.14 %
phase in a 0.3 ps pulse: 0.019 mrad
out-of-phase leak of 0.5 % of jump: ratio change 8.4 %
thermal penetration depth: 1565 nm
phonon mean free path, single-path estimate at 5 km/s: 46 nm
no test failed
```
